# Sheet Carrier Density from a Hall Voltage: a numerical check

```python
"""Sheet carrier density from the Hall effect.

Result under test (atomic units): n_s = I*B/V_H for one kind of carrier
with one constant mass (set to 1 here) and a common scattering time.
I: current along x, B: field along z, V_H: Hall voltage across the width,
n_s: carriers per unit area, tau: scattering time, q = +1 or -1: charge.
The tests integrate the equations of motion to the steady state; the edge
field E_y grows from the transverse current until that current vanishes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp


def steady_state(q, densities, taus, field):
    """Return E_y/j_x, E_x/j_x and mean v_x/j_x in the steady state."""
    n = np.array(densities, dtype=float)
    tau = np.array(taus, dtype=float)
    size = len(n)
    e_x = 1.0e-3
    # The edge-charging rate affects only the approach to the steady state.
    charging = 0.25 / (n.sum() * tau.max() ** 2)

    def rates(time, state):
        vx, vy, e_y = state[:size], state[size:2 * size], state[-1]
        ax = q * (e_x + vy * field) - vx / tau
        ay = q * (e_y - vx * field) - vy / tau
        j_y = q * np.dot(n, vy)
        return np.concatenate((ax, ay, [-charging * j_y]))

    run = solve_ivp(rates, (0.0, 200.0 * tau.max()),
                    np.zeros(2 * size + 1), method="DOP853",
                    rtol=1e-10, atol=1e-16)
    assert run.success
    vx, e_y = run.y[:size, -1], run.y[-1, -1]
    j_x = q * np.dot(n, vx)
    return e_y / j_x, e_x / j_x, np.dot(n, vx) / n.sum() / j_x


# Given values and atomic units
current_si, field_si, hall_si = 1.0e-3, 0.5, 1.0e-3
unit = const.physical_constants
current_unit = unit["atomic unit of current"][0]
field_unit = unit["atomic unit of mag. flux density"][0]
voltage_unit = unit["atomic unit of electric potential"][0]
speed_unit = unit["atomic unit of velocity"][0]
bohr = unit["Bohr radius"][0]
bohr_angstrom = bohr / const.angstrom

current = current_si / current_unit
field = field_si / field_unit
hall = hall_si / voltage_unit
n_s = current * field / hall
n_angstrom = n_s / bohr_angstrom ** 2
n_cm = n_s / (bohr / const.centi) ** 2

# Unit conversion against direct SI evaluation, and the stated answer
n_si = current_si * field_si / (const.e * hall_si)
assert abs(n_cm * 1.0e4 / n_si - 1.0) < 1e-7
assert abs(n_cm / 3.1e14 - 1.0) < 0.05 / 3.1

# Density and sign from the dynamics, for different scattering times
for q in (-1, 1):
    for tau in (20.0, 80.0):
        ratio, _, _ = steady_state(q, [0.008], [tau], 0.01)
        assert abs(0.01 / ratio / (q * 0.008) - 1.0) < 1e-6

# Layers of unequal density but equal mass and scattering time add up
ratio, _, _ = steady_state(-1, [0.001, 0.005, 0.002], [50.0] * 3, 0.01)
assert abs(0.01 / abs(ratio) / 0.008 - 1.0) < 1e-6

# The worked case: the calculated density must give back the Hall voltage
width_angstrom = 1.0e7
width = width_angstrom / bohr_angstrom
ratio, _, speed_ratio = steady_state(-1, [n_s], [400.0], field)
hall_simulated = abs(ratio) * current
speed_simulated = abs(speed_ratio) * current / width
drift_speed = hall / (width * field)
assert abs(hall_simulated / hall - 1.0) < 1e-6
assert abs(speed_simulated / drift_speed - 1.0) < 1e-6

# Two groups with unequal scattering times at low field
group_n = np.array([0.5, 0.5]) * n_s
group_tau = np.array([200.0, 600.0])
apparent = np.dot(group_n, group_tau) ** 2 / np.dot(group_n, group_tau ** 2)
ratio, _, _ = steady_state(-1, group_n, group_tau, field)
apparent_simulated = field / abs(ratio)
# The low-field formula omits terms of order (B*tau)^2, about 1e-6 here.
assert abs(apparent_simulated / apparent - 1.0) < 2e-5
assert apparent_simulated < 0.9 * n_s

# Displaced contacts: field reversal removes the longitudinal part
shift = 0.2
plus = steady_state(-1, [0.008], [50.0], 0.01)
minus = steady_state(-1, [0.008], [50.0], -0.01)
reading_plus = plus[0] + shift * plus[1]
reading_minus = minus[0] + shift * minus[1]
half_difference = 0.5 * (reading_plus - reading_minus)
assert abs(0.01 / abs(half_difference) / 0.008 - 1.0) < 1e-6
assert abs(0.01 / abs(reading_plus) / 0.008 - 1.0) > 0.05

# Offset example in SI units
offset_si = 0.2e-3
read_plus, read_minus = hall_si + offset_si, -hall_si + offset_si
corrected = 0.5 * (read_plus - read_minus)
to_cm = current_si * field_si / const.e * 1.0e-4

print(f"Current: {current_si * 1e3:.1f} mA")
print(f"Magnetic field: {field_si:.1f} T")
print(f"Hall voltage: {hall_si * 1e3:.1f} mV")
print(f"Hall energy difference e*V_H: {hall_si:.4f} eV")
print(f"Atomic unit of current: {current_unit:.5e} A")
print(f"Atomic unit of magnetic field: {field_unit:.5e} T")
print(f"Atomic unit of voltage: {voltage_unit:.5f} V")
print(f"Bohr radius: {bohr_angstrom:.6f} angstrom")
print(f"Current: {current:.5e} atomic units")
print(f"Magnetic field: {field:.5e} atomic units")
print(f"Hall voltage: {hall:.5e} atomic units")
print(f"Sheet density: {n_s:.5e} per bohr^2")
print(f"Sheet density: {n_angstrom:.5f} per angstrom^2")
print(f"Sheet density: {n_cm:.3e} per cm^2")
print(f"Sheet density, two figures: {n_cm:.1e} per cm^2")
print(f"Area per carrier: {1.0 / n_angstrom:.2f} angstrom^2")
print(f"Chosen width: {width_angstrom:.1e} angstrom")
print(f"Hall field: {hall_si / width_angstrom:.2e} V/angstrom")
speed_angstrom = drift_speed * speed_unit / const.angstrom
print(f"Drift speed: {speed_angstrom:.3e} angstrom/s")
print(f"Hall voltage from dynamics: "
      f"{hall_simulated * voltage_unit * 1e3:.6f} mV")
print(f"Two groups, ratio of times: {group_tau[1] / group_tau[0]:.1f}")
print(f"Two groups, apparent/true density, formula: {apparent / n_s:.4f}")
print(f"Two groups, apparent/true density, dynamics: "
      f"{apparent_simulated / n_s:.4f}")
print(f"Contact offset: {offset_si * 1e3:.1f} mV")
print(f"Reading at +B: {read_plus * 1e3:.1f} mV")
print(f"Reading at -B: {read_minus * 1e3:.1f} mV")
print(f"Density from +B reading alone: {to_cm / read_plus:.3e} per cm^2")
print(f"Half difference of readings: {corrected * 1e3:.1f} mV")
print(f"Density from half difference: {to_cm / corrected:.3e} per cm^2")
print("OK")
```

Printed output:

```
Current: 1.0 mA
Magnetic field: 0.5 T
Hall voltage: 1.0 mV
Hall energy difference e*V_H: 0.0010 eV
Atomic unit of current: 6.62362e-03 A
Atomic unit of magnetic field: 2.35052e+05 T
Atomic unit of voltage: 27.21139 V
Bohr radius: 0.529177 angstrom
Current: 1.50975e-01 atomic units
Magnetic field: 2.12719e-06 atomic units
Hall voltage: 3.67493e-05 atomic units
Sheet density: 8.73900e-03 per bohr^2
Sheet density: 0.03121 per angstrom^2
Sheet density: 3.121e+14 per cm^2
Sheet density, two figures: 3.1e+14 per cm^2
Area per carrier: 32.04 angstrom^2
Chosen width: 1.0e+07 angstrom
Hall field: 1.00e-10 V/angstrom
Drift speed: 2.000e+10 angstrom/s
Hall voltage from dynamics: 1.000000 mV
Two groups, ratio of times: 3.0
Two groups, apparent/true density, formula: 0.8000
Two groups, apparent/true density, dynamics: 0.8000
Contact offset: 0.2 mV
Reading at +B: 1.2 mV
Reading at -B: -0.8 mV
Density from +B reading alone: 2.601e+14 per cm^2
Half difference of readings: 1.0 mV
Density from half difference: 3.121e+14 per cm^2
OK
```
